# Distance-dependent Sternheimer antishielding: γ(r) from the quadrupole-induced core density: a numerical check

```python
"""
Result under test: a nuclear quadrupole Q and a charge at distance R interact
through a closed-shell ion with the factor 1 - gamma(R), where
    gamma(R) = int_0^R g dr + R^5 int_R^inf g r^-5 dr,
    g(r) = (4 pi/5) r^4 nu(r),
and (Q/2) nu(r) P2(cos theta) is the electron density induced by Q.
gamma_inf = int_0^inf g dr.  Hartree atomic units.
Cases: two non-interacting 1s electrons (closed form), and Sc3+ with
local Dirac-Slater exchange (coupled linear response).
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, solve_banded
from scipy.special import roots_jacobi, eval_legendre, lpmv
from pyscf import gto, dft

mp.mp.dps = 50
BOHR_IN_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

# ---------- closed form for two non-interacting 1s electrons, Z = 1 ----------


def deficit_1s(s):
    """gamma_inf - gamma(R) at s = Z R, for Z = 1."""
    s = mp.mpf(s)
    poly = 1 + 2*s + 2*s**2 + 4*s**3/3 - 4*s**4/3
    return mp.mpf(2)/3*(mp.exp(-2*s)*poly + mp.mpf(8)/3*s**5*mp.e1(2*s))


def gamma_1s(s):
    return float(mp.mpf(2)/3 - deficit_1s(s))


def gamma_1s_reciprocal(distance):
    """Charge at 'distance' perturbs the electrons; gradient at the nucleus."""
    h = 0.002
    r = h*np.arange(1, 10001)
    u0 = 2*r*np.exp(-r)
    field = np.minimum(r, distance)**2/np.maximum(r, distance)**3
    band = np.zeros((3, r.size))
    band[0, 1:] = band[2, :-1] = -0.5/h**2
    band[1] = 1/h**2 + 3/r**2 - 1/r + 0.5
    du = solve_banded((1, 1), band, field*u0)
    return 0.8*distance**3*h*np.sum(u0*du/r**3)


print("Two non-interacting 1s electrons, Z = 1")
print(" R/bohr  gamma closed form  gamma reciprocal")
for distance in (0.5, 1.0, 2.0, 4.0, 6.0):
    closed, reciprocal = gamma_1s(distance), gamma_1s_reciprocal(distance)
    print(f" {distance:5.2f}   {closed:10.6f}         {reciprocal:10.6f}")
    assert abs(closed - reciprocal) < 3e-5   # second-order differences
far = mp.mpf(100)
g_far = mp.mpf(16)/5*mp.exp(-2*far)*(far**3/3 + far**4/9)
tail_ratio = float(deficit_1s(far)/(5*g_far/(far*4)))
print(f" gamma_inf = {gamma_1s(40):.6f}")
print(f" remainder / tail law at R = 100 bohr: {tail_ratio:.4f}")
assert abs(tail_ratio - 1) < 0.03            # corrections of order 1/R
near = 0.001
assert abs(gamma_1s(near)/(4*near**4/3) - 1) < 0.01

# ---------- angular weights of the closed-shell response ----------
WEIGHTS = {(0, 2): 1.0, (1, 1): 6/5, (1, 3): 9/5}
cosines, cos_weights = np.polynomial.legendre.leggauss(20)


def polar_function(l, m):
    norm = (2*l + 1)/2*math.factorial(l - m)/math.factorial(l + m)
    return math.sqrt(norm)*lpmv(m, l, cosines)


for (l, lp), weight in WEIGHTS.items():
    total = 0.0
    for m in range(-l, l + 1):
        element = np.sum(cos_weights*polar_function(l, abs(m))
                         * polar_function(lp, abs(m))
                         * eval_legendre(2, cosines))
        total += element**2
    assert abs(5*total - weight) < 1e-12

# ---------- Sc3+ on a radial spectral grid ----------
NUCLEAR_CHARGE = 21
OCCUPIED = {0: 3, 1: 2}      # number of filled shells for each l


def solve_ion(order, scale=1.0, r_max=20.0):
    """Ground state and coupled response to the nuclear quadrupole."""
    x = np.concatenate(([-1.0], roots_jacobi(order - 1, 1, 1)[0], [1.0]))
    leg = eval_legendre(order, x)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = leg[:, None]/leg[None, :]/gap
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -order*(order + 1)/4
    deriv[-1, -1] = order*(order + 1)/4
    w = 2/(order*(order + 1)*leg**2)
    b = 2*scale/r_max
    r = scale*(1 + x)/(1 - x + b)
    slope = scale*(2 + b)/(1 - x + b)**2
    stiff = 0.5*deriv.T @ ((w/slope)[:, None]*deriv)
    W = (w*slope)[1:-1]
    r = r[1:-1]
    root = np.sqrt(W)
    kinetic = stiff[1:-1, 1:-1]/np.outer(root, root)
    kinetic = 0.5*(kinetic + kinetic.T)
    inverse0 = np.linalg.inv(2*kinetic)

    def levels(l, v):
        return eigh(kinetic + np.diag(l*(l + 1)/(2*r**2) + v))

    def potential(p):
        hartree = inverse0 @ (root*p/r)/(root*r) + np.sum(W*p)/r_max
        n = np.maximum(p, 0)/(4*np.pi*r**2)
        return -NUCLEAR_CHARGE/r + hartree - (3*n/np.pi)**(1/3)

    p = np.zeros_like(r)
    v = -NUCLEAR_CHARGE/r
    change = 1.0
    for cycle in range(300):
        p_new = np.zeros_like(r)
        for l, count in OCCUPIED.items():
            vectors = levels(l, v)[1][:, :count]
            p_new += 2*(2*l + 1)*np.sum(vectors**2, axis=1)/W
        change = np.sum(W*abs(p_new - p))
        p = p_new if cycle == 0 else p + 0.4*(p_new - p)
        v = potential(p)
        if change < 1e-10:
            break
    assert change < 1e-10

    spectra = {l: levels(l, v) for l in range(4)}
    response = {}
    for (l, lp), weight in WEIGHTS.items():
        matrix = np.zeros((r.size, r.size))
        energies, states = spectra[lp]
        for k in range(OCCUPIED[l]):
            e0, c0 = spectra[l][0][k], spectra[l][1][:, k]
            keep = np.ones(r.size, bool)
            if lp == l:
                keep[k] = False
            part = states[:, keep]
            resolvent = (part/(energies[keep] - e0)) @ part.T
            matrix -= 4*weight*c0[:, None]*resolvent*c0[None, :]
        response[(l, lp)] = matrix
    total_response = sum(response.values())

    green2 = np.linalg.inv(2*kinetic + np.diag(6/r**2))
    green2 += np.outer(root*r**3, root*r**3)/(5*r_max**5)
    coulomb2 = green2/np.outer(root*r, root*r)
    n = np.maximum(p/(4*np.pi*r**2), 1e-14)
    exchange = -(3/np.pi)**(1/3)/3*n**(-2/3)
    kernel = coulomb2 + np.diag(exchange/(4*np.pi*r**2*W))
    v_nuc = -1/r**3
    induced = np.linalg.solve(np.eye(r.size) - total_response @ kernel,
                              total_response @ v_nuc)
    v_total = v_nuc + kernel @ induced
    return {
        "r": r, "p": p, "electrons": np.sum(W*p),
        "e3p": spectra[1][0][1],
        "g": induced*r**2/(5*W),
        "gamma": r**3*(coulomb2 @ induced),
        "gamma_inf": np.sum(induced*r**2)/5,
        "uncoupled": np.sum((total_response @ v_nuc)*r**2)/5,
        "channels": {key: np.sum((mat @ v_total)*r**2)/5
                     for key, mat in response.items()},
    }


ion = solve_ion(140)
coarse = solve_ion(110)
r, gamma_inf = ion["r"], ion["gamma_inf"]
assert abs(ion["electrons"] - 18) < 1e-8
assert abs(gamma_inf - coarse["gamma_inf"]) < 1e-3*abs(gamma_inf)
gamma_curve = CubicSpline(r, ion["gamma"])
g_curve = CubicSpline(np.append(0, r), np.append(0, ion["g"]))
p_curve = CubicSpline(np.append(0, r), np.append(0, ion["p"]))


def split_parts(distance):
    """Enclosed moment and outer part of gamma, by direct quadrature."""
    mask = r > 0.5*distance
    outer_curve = CubicSpline(r[mask], ion["g"][mask]/r[mask]**5)
    inner = float(g_curve.integrate(0, distance))
    outer = distance**5*float(outer_curve.integrate(distance, r[-1]))
    return inner, outer


print("Sc3+, local exchange, coupled response")
print(f" electrons = {ion['electrons']:.6f}")
print(f" 3p level = {ion['e3p']:.5f} hartree")
kappa = math.sqrt(-2*ion["e3p"])
print(f" density decay constant 2 kappa = {2*kappa:.3f} 1/bohr")
print(f" gamma_inf = {gamma_inf:.4f}")
print(f" gamma_inf, coarser grid = {coarse['gamma_inf']:.4f}")
print(f" gamma_inf, uncoupled response = {ion['uncoupled']:.4f}")
for key, name in (((0, 2), "s to d"), ((1, 1), "p to p"), ((1, 3), "p to f")):
    print(f" part of gamma_inf from {name} = {ion['channels'][key]:.4f}")
assert abs(sum(ion["channels"].values()) - gamma_inf) < 1e-6*abs(gamma_inf)

print(" R/bohr  inner    outer    gamma(R)  ratio   electrons outside")
for distance in (0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0, 3.0, 4.0):
    inner, outer = split_parts(distance)
    value = float(gamma_curve(distance))
    outside = float(p_curve.integrate(distance, r[-1]))
    print(f" {distance:5.2f} {inner:9.4f} {outer:8.4f} {value:9.4f}"
          f" {value/gamma_inf:8.4f} {outside:10.5f}")
    # spline quadrature against the solution of the Poisson equation
    assert abs(inner + outer - value) < 2e-3*abs(gamma_inf)
    slope = float(gamma_curve(distance, 1))
    assert abs(slope - 5*outer/distance) < 1e-2*abs(gamma_inf)

fine = np.linspace(0.05, 8, 15901)
error = abs(gamma_curve(fine)/gamma_inf - 1)
for limit in (0.10, 0.01):
    radius = fine[np.where(error > limit)[0][-1]]
    outside = float(p_curve.integrate(radius, r[-1]))
    print(f" within {100*limit:.0f} % of gamma_inf beyond R = {radius:.3f} bohr"
          f" = {radius*BOHR_IN_ANGSTROM:.3f} angstrom")
    print(f"   electrons outside this radius = {outside:.4f}")

# ---------- three-dimensional check with a real point charge ----------
basis = [[0, [0.2*2.6**k, 1.0]] for k in range(14)]
basis += [[1, [0.15*2.4**k, 1.0]] for k in range(12)]
basis += [[2, [0.25*2.5**k, 1.0]] for k in range(7)]
basis += [[3, [0.35*3.0**k, 1.0]] for k in range(5)]
mol = gto.M(atom="Sc 0 0 0", basis={"Sc": basis}, charge=3, spin=0,
            unit="Bohr", verbose=0)
mf = dft.RKS(mol)
mf.chkfile = None
mf.xc = "LDA,"
mf.grids.atom_grid = {"Sc": (80, 110)}
mf.grids.prune = None
mf.conv_tol = 1e-10
mf.conv_tol_grad = 1e-6
mf.kernel()
assert mf.converged
e3p_gauss = mf.mo_energy[8]
free_density = mf.make_rdm1()
core_hamiltonian = mf.get_hcore()
with mol.with_rinv_origin((0, 0, 0)):
    second = mol.intor("int1e_ipiprinv", comp=9)
    mixed = mol.intor("int1e_iprinvip", comp=9)
hessian = second + mixed
hessian = hessian + hessian.transpose(0, 2, 1)
gradient_zz = hessian[8] - (hessian[0] + hessian[4] + hessian[8])/3

print("Gaussian basis, point charges +0.05 and -0.05 on the z axis")
print(f" 3p level = {e3p_gauss:.5f} hartree")
assert abs(e3p_gauss - ion["e3p"]) < 3e-3
charge = 0.05
for distance in (1.0, 4.0):
    with mol.with_rinv_origin((0, 0, distance)):
        attraction = mol.intor("int1e_rinv")
    moments = []
    for q in (charge, -charge):
        perturbed = core_hamiltonian - q*attraction
        mf.get_hcore = lambda *args, h=perturbed: h
        mf.kernel(dm0=free_density)
        assert mf.converged
        moments.append(np.einsum("ij,ji", mf.make_rdm1(), gradient_zz))
    gamma_3d = distance**3*(moments[0] - moments[1])/(4*charge)
    radial = float(gamma_curve(distance))
    print(f" R = {distance:.1f} bohr: gamma from gradient = {gamma_3d:.4f},"
          f" radial = {radial:.4f}")
    # finite Gaussian basis and finite charge limit the agreement
    assert abs(gamma_3d - radial) < 0.02*abs(gamma_inf)

print("all good")
```

It prints:

```
Two non-interacting 1s electrons, Z = 1
 R/bohr  gamma closed form  gamma reciprocal
  0.50     0.020909           0.020909
  1.00     0.128615           0.128615
  2.00     0.423173           0.423172
  4.00     0.646181           0.646180
  6.00     0.665649           0.665648
 gamma_inf = 0.666667
 remainder / tail law at R = 100 bohr: 1.0099
Sc3+, local exchange, coupled response
 electrons = 18.000000
 3p level = -2.30999 hartree
 density decay constant 2 kappa = 4.299 1/bohr
 gamma_inf = -11.3261
 gamma_inf, coarser grid = -11.3261
 gamma_inf, uncoupled response = -11.6676
 part of gamma_inf from s to d = 0.3847
 part of gamma_inf from p to p = -12.2126
 part of gamma_inf from p to f = 0.5018
 R/bohr  inner    outer    gamma(R)  ratio   electrons outside
  0.10    0.0232   0.0168    0.0400  -0.0035   16.15612
  0.25    0.1523  -0.0029    0.1494  -0.0132   12.79132
  0.50   -0.0428   0.1103    0.0675  -0.0060    8.47859
  0.75    0.3340   0.3377    0.6717  -0.0593    6.66740
  1.00    1.3108  -0.7648    0.5460  -0.0482    4.56732
  1.50   -0.5451  -3.2011   -3.7463   0.3308    1.41421
  2.00   -5.6030  -2.6119   -8.2149   0.7253    0.32311
  3.00  -10.6456  -0.4281  -11.0738   0.9777    0.01121
  4.00  -11.2827  -0.0312  -11.3139   0.9989    0.00030
 within 10 % of gamma_inf beyond R = 2.438 bohr = 1.290 angstrom
   electrons outside this radius = 0.0778
 within 1 % of gamma_inf beyond R = 3.276 bohr = 1.734 angstrom
   electrons outside this radius = 0.0042
Gaussian basis, point charges +0.05 and -0.05 on the z axis
 3p level = -2.31027 hartree
 R = 1.0 bohr: gamma from gradient = 0.5083, radial = 0.5460
 R = 4.0 bohr: gamma from gradient = -11.4279, radial = -11.3139
all good
```
